# The enthalpy cost of reducing hafnia with silicon

## Problem

A hafnia film lies on silicon in a gate stack. One conceivable reaction at the interface is the reduction of the oxide to metallic hafnium, with silicon taking up the oxygen:

$$
\mathrm{HfO_2(s)+Si(s)\rightarrow Hf(s)+SiO_2(s)}.
$$

The standard formation enthalpies at 298.15 K and 1 bar are $-1145$ kJ/mol for $\mathrm{HfO_2}$ and $-911$ kJ/mol for $\mathrm{SiO_2}$.

(a) Show that the coefficients of the reaction are fixed by the conservation of atoms, up to a common factor.

(b) Show that the reaction costs an enthalpy of about 2.4 eV per formula unit of hafnia. How sensitive is this number to errors in the data?

(c) Spontaneous change at fixed temperature and pressure is governed by the Gibbs energy, not by the enthalpy. Treat all four solids as harmonic, with one mode energy $\omega_r$ for the reactants and one mode energy $\omega_p$ for the products. Find the Gibbs energy of reaction at temperature $T$ from the enthalpy known at $T_0$, to leading order at high temperature and with the first quantum correction.

(d) Evaluate the result for $T=1300$ K, $\omega_r=0.04$ eV and $\omega_p=0.02$ eV. By what factor would the products have to be softer than the reactants for the cost to vanish at this temperature?

(e) Does the result of (b) rule out the formation of a hafnium silicide, or the growth of a silica interlayer?

The mode energies in (d) are model parameters, chosen to make the products markedly soft. They are not data for the real solids.

## Solution

### (a) Balancing the reaction

Write the reaction with unknown positive coefficients,

$$
a\,\mathrm{HfO_2}+b\,\mathrm{Si}\rightarrow c\,\mathrm{Hf}+d\,\mathrm{SiO_2}.
$$

Each element must appear equally often on both sides:

$$
\text{Hf: } a=c,\qquad \text{Si: } b=d,\qquad \text{O: } 2a=2d.
$$

The third condition gives $a=d$, and the other two then give $a=b=c=d$. The common value only sets the amount of material, so we take it to be one. Each oxide holds two oxygen atoms per formula unit, so one unit of silica takes up all the oxygen released by one unit of hafnia.

### (b) The reaction enthalpy

The formation enthalpy $\Delta_fH$ of a compound is its enthalpy minus that of the same atoms in their elemental reference states. Here these are solid hafnium, solid silicon and oxygen gas. Let $h_{\mathrm{Hf}}$, $h_{\mathrm{Si}}$ and $h_{\mathrm O}$ be the reference enthalpies per atom, with $h_{\mathrm O}$ equal to half the enthalpy of an $\mathrm{O_2}$ molecule in the gas. Then

$$
\begin{aligned}
H(\mathrm{HfO_2})&=\Delta_fH(\mathrm{HfO_2})+h_{\mathrm{Hf}}+2h_{\mathrm O},\\
H(\mathrm{SiO_2})&=\Delta_fH(\mathrm{SiO_2})+h_{\mathrm{Si}}+2h_{\mathrm O},\\
H(\mathrm{Hf})&=h_{\mathrm{Hf}},\qquad H(\mathrm{Si})=h_{\mathrm{Si}}.
\end{aligned}
$$

The reaction enthalpy is that of the products minus that of the reactants:

$$
\begin{aligned}
\Delta H&=H(\mathrm{Hf})+H(\mathrm{SiO_2})-H(\mathrm{HfO_2})-H(\mathrm{Si})\\
&=h_{\mathrm{Hf}}+\Delta_fH(\mathrm{SiO_2})+h_{\mathrm{Si}}+2h_{\mathrm O}\\
&\quad-\Delta_fH(\mathrm{HfO_2})-h_{\mathrm{Hf}}-2h_{\mathrm O}-h_{\mathrm{Si}}\\
&=\Delta_fH(\mathrm{SiO_2})-\Delta_fH(\mathrm{HfO_2}).
\end{aligned}
$$

The reference enthalpies cancel because the reaction is balanced. This is Hess's law for the present case. With the given data,

$$
\Delta H=-911-(-1145)=+234\ \text{kJ/mol}.
$$

The positive sign means that the reaction takes up heat.

One mole of reaction contains $N_A$ formula units. Division by $N_A$ gives the energy per unit in joules, and division by the joules in one electronvolt converts it:

$$
\Delta H=\frac{234\times10^3}{(6.022141\times10^{23})(1.602177\times10^{-19})}\ \text{eV}=2.425\ \text{eV}.
$$

This is the required 2.4 eV per formula unit, or 0.0891 hartree. Since two oxygen atoms change partners, it amounts to 1.21 eV per oxygen atom transferred.

The same number can be read as a cycle. Taking hafnia apart into hafnium and oxygen gas costs 11.867 eV. Combining that oxygen with silicon returns 9.442 eV. The difference is the net cost. Silicon binds oxygen strongly, but hafnium binds it more strongly.

Because the result is a difference of two larger numbers, relative errors grow. An error of 1 kJ/mol in either formation enthalpy shifts the result by 0.0104 eV. An error of one per cent in the hafnia value, about 11 kJ/mol, would shift it by about 0.12 eV, which is five per cent of the result. Rounding both data to whole kJ/mol leaves an uncertainty of at most 0.5 kJ/mol in each, hence at most about 0.01 eV in the difference. The value 2.4 eV is safe against this rounding.

### (c) From enthalpy to Gibbs energy

**The model.** Both sides contain four atoms per formula unit of reaction: three in the oxide and one in the element. Each atom contributes three vibrational modes, so there are 12 modes on each side. We assume that no phase changes occur between $T_0$ and $T$, that the mode energies do not depend on temperature, and that electronic excitations can be neglected.

We also neglect the term $pV$, so that $H$ becomes the internal energy and $G$ the Helmholtz energy. At 1 bar, even a volume of 100 cubic angstrom contributes only $6\times10^{-5}$ eV.

**One oscillator.** In units with $\hbar=1$, an oscillator of mode energy $\omega$ has levels $(n+\tfrac12)\omega$. With $x=\omega/(k_BT)$, its partition function is a geometric series:

$$
Z=\sum_{n=0}^{\infty}e^{-(n+1/2)x}
=\frac{e^{-x/2}}{1-e^{-x}}
=\frac{1}{e^{x/2}-e^{-x/2}}
=\frac{1}{2\sinh(x/2)}.
$$

The free energy of the mode is therefore

$$
f(\omega,T)=-k_BT\ln Z=k_BT\ln\!\left[2\sinh\frac{x}{2}\right].
$$

The mean energy follows from $u=-\partial\ln Z/\partial\beta$ with $\beta=1/(k_BT)$ and $x=\beta\omega$:

$$
u(\omega,T)=\frac{\partial}{\partial\beta}\ln\!\left[2\sinh\frac{\beta\omega}{2}\right]
=\frac{\omega}{2}\coth\frac{\omega}{2k_BT}.
$$

Both expressions include the zero-point energy.

**High-temperature expansion.** For small $x$ we have $2\sinh(x/2)=x(1+x^2/24+\dots)$. Since $\ln(1+y)\approx y$ for small $y$,

$$
f(\omega,T)\approx k_BT\ln\frac{\omega}{k_BT}+\frac{\omega^2}{24k_BT}.
$$

Likewise $\coth y=1/y+y/3+\dots$, with $y=\omega/(2k_BT)$, gives

$$
u(\omega,T)\approx\frac{\omega}{2}\left[\frac{2k_BT}{\omega}+\frac{\omega}{6k_BT}\right]
=k_BT+\frac{\omega^2}{12k_BT}.
$$

Neither series has a term linear in $\omega$. The zero-point energy $\omega/2$ has been cancelled by the thermal part.

**The reaction.** Let $\Delta E$ be the difference in static energy, products minus reactants, with all atoms at rest in their equilibrium positions. The enthalpy known at $T_0$ is

$$
\Delta H(T_0)=\Delta E+12\,[u(\omega_p,T_0)-u(\omega_r,T_0)]
\approx\Delta E+12\,\frac{\omega_p^2-\omega_r^2}{12k_BT_0}.
$$

The classical terms $k_BT_0$ have cancelled, because both sides have the same number of modes. The Gibbs energy at $T$ is

$$
\begin{aligned}
\Delta G(T)&=\Delta E+12\,[f(\omega_p,T)-f(\omega_r,T)]\\
&\approx\Delta E+12k_BT\ln\frac{\omega_p}{\omega_r}
+12\,\frac{\omega_p^2-\omega_r^2}{24k_BT}.
\end{aligned}
$$

Here the two logarithms were combined, so that $\ln(k_BT)$ dropped out. Solving the first relation for $\Delta E$ and inserting it in the second gives

$$
\begin{aligned}
\Delta G(T)\approx{}&\Delta H(T_0)+12k_BT\ln\frac{\omega_p}{\omega_r}\\
&+12(\omega_p^2-\omega_r^2)\left[\frac{1}{24k_BT}-\frac{1}{12k_BT_0}\right].
\end{aligned}
$$

The first line is the leading result, and the second line is the first quantum correction.

**Meaning and limits.** The logarithm is an entropy term. Softer modes have more closely spaced levels, so more of them are occupied at a given temperature. If the products are softer, $\omega_p<\omega_r$, the logarithm is negative and heating lowers the cost. If the products are stiffer, heating raises it. If $\omega_p=\omega_r$, both thermal terms vanish and $\Delta G(T)=\Delta H(T_0)$ in this model.

The expansion requires mode energies that are not large compared with $k_BT_0$ and $k_BT$. For stiffer modes the closed forms of $f$ and $u$ must be used instead. If the modes on each side differ among themselves, the leading term becomes a sum of logarithms, and $\omega_r$ and $\omega_p$ in it are then the geometric means of the mode energies.

### (d) Numbers at 1300 K

The thermal energies are $k_BT=0.11203$ eV and $k_BT_0=0.02569$ eV. The leading shift is

$$
12(0.11203)\ln\frac{0.02}{0.04}\ \text{eV}=1.344\times(-0.693)\ \text{eV}=-0.932\ \text{eV}.
$$

For the correction, all energies being in eV, $\omega_p^2-\omega_r^2=0.0004-0.0016=-0.0012$. The bracket is $0.372-3.244=-2.872$, so the correction is

$$
12(-0.0012)(-2.872)\ \text{eV}=+0.041\ \text{eV}.
$$

The leading formula thus gives $\Delta G=1.493$ eV, and the corrected one gives 1.535 eV. Explicit summation over the oscillator levels gives 1.533 eV for the same model. The correction removes most of the error of the leading formula, even though $\omega_r/(k_BT_0)$ is about 1.6 and not small. Halving all the mode energies of the products lowers the cost by about 0.9 eV, but it leaves the reaction unfavourable.

To find the break-even point, set the leading result to zero:

$$
\Delta H+12k_BT\ln\frac{\omega_p}{\omega_r}=0
\quad\Rightarrow\quad
\frac{\omega_r}{\omega_p}=\exp\!\left[\frac{\Delta H}{12k_BT}\right].
$$

The exponent is $2.425/1.344=1.804$, so the ratio is 6.07. With $\omega_r$ held at 0.04 eV, the level sums give 6.31. The larger value is explained by the quantum correction: it is positive for softer products, so some further softening is needed to offset it. In either case the mode energies of the products would have to be lower by a factor of about six.

One can instead keep the softening factor at two and ask for the temperature at which the cost vanishes. The leading formula gives

$$
k_BT=\frac{\Delta H}{12\ln 2}=\frac{2.425}{8.318}\ \text{eV}=0.292\ \text{eV},
$$

or about 3400 K. Silicon melts at roughly 1700 K, so the model of four solids has failed long before this temperature is reached.

### (e) What the result does not settle

**Silicide formation.** The calculation in (b) assumes that hafnium ends up as the pure metal. If it binds to silicon instead, a different reaction is involved, for example

$$
\mathrm{HfO_2+3Si\rightarrow HfSi_2+SiO_2}.
$$

Its atoms balance: one Hf, three Si and two O on each side. The elements again contribute no formation enthalpy, so

$$
\begin{aligned}
\Delta H'&=\Delta_fH(\mathrm{HfSi_2})+\Delta_fH(\mathrm{SiO_2})-\Delta_fH(\mathrm{HfO_2})\\
&=\Delta H+\Delta_fH(\mathrm{HfSi_2}).
\end{aligned}
$$

A negative formation enthalpy of the silicide reduces the cost. The cost vanishes if $\Delta_fH(\mathrm{HfSi_2})=-2.425$ eV per formula unit. The two given data do not say how close the real compound comes to this value. The answer to the first question is therefore no: the 2.4 eV does not rule out a silicide.

**Growth of a silica interlayer.** Silica can also form with oxygen supplied from outside:

$$
\mathrm{Si(s)+O_2(g)\rightarrow SiO_2(s)},\qquad \Delta H=-9.442\ \text{eV}.
$$

This reaction releases heat and leaves the hafnia intact. The answer to the second question is also no. A silica layer between hafnia and silicon is not by itself evidence that hafnia has been reduced. How fast such a layer grows depends on the supply and transport of oxygen and on the rate of the reaction at the interface. Reaction enthalpies alone do not determine these.

**Gaseous products.** Oxygen may also leave as silicon monoxide,

$$
\mathrm{HfO_2(s)+2Si(s)\rightarrow Hf(s)+2SiO(g)}.
$$

The mode counting of (c) does not apply here, because a gas has translational entropy. For an ideal gas the chemical potential contains $k_BT\ln(p/p^\circ)$, where $p$ is the partial pressure of SiO and $p^\circ$ the standard pressure. Two molecules are formed, so the Gibbs energy of reaction contains $2k_BT\ln(p/p^\circ)$. This term becomes more negative as $p$ is lowered. Heating in vacuum can therefore favour a reaction that the all-solid estimate does not cover.

**Dilute hafnium.** A positive $\Delta G$ for pure phases does not forbid traces of hafnium dissolved in silicon. If its activity relative to the pure metal is $a_{\mathrm{Hf}}$, its chemical potential is changed by $k_BT\ln a_{\mathrm{Hf}}$. With the other three phases pure, equilibrium requires

$$
\Delta G+k_BT\ln a_{\mathrm{Hf}}=0
\quad\Rightarrow\quad
a_{\mathrm{Hf}}=e^{-\Delta G/(k_BT)}.
$$

A cost much larger than $k_BT$ makes this activity very small, but not zero. The 2.4 eV is thus a strong energetic argument against the formation of a separate layer of metallic hafnium by this all-solid reaction. The other reactions need their own data. The values used here are collected in the numerical output.

## Computed results

```
INPUTS AND REACTION ENTHALPY
Formation enthalpy HfO2: -1145 kJ/mol
Formation enthalpy SiO2: -911 kJ/mol
Coefficients HfO2, Si, Hf, SiO2: [-1, -1, 1, 1]
Reaction enthalpy: 234 kJ/mol
Avogadro constant: 6.022141e+23 1/mol
Elementary charge: 1.602177e-19 C
1 kJ/mol per formula unit: 0.0103643 eV
HfO2 formation: -11.867 eV
SiO2 formation: -9.442 eV
Reaction enthalpy per formula unit: 2.425 eV
Reaction enthalpy per formula unit: 0.08913 hartree
Reaction enthalpy per oxygen atom: 1.213 eV
THERMAL MODEL
Reference temperature T0: 298.15 K
Model temperature T: 1300 K
kB T0: 0.02569 eV
kB T: 0.11203 eV
Modes per formula unit on each side: 12
Reactant mode energy: 0.04 eV
Product mode energy: 0.02 eV
Leading thermal shift: -0.932 eV
Second-order thermal shift: 0.041 eV
dG, leading formula: 1.493 eV
dG, with second order: 1.535 eV
dG, explicit level sums: 1.533 eV
Break-even ratio w_r/w_p, leading formula: 6.07
Break-even ratio w_r/w_p, level sums: 6.31
Volume for pV estimate: 100 cubic angstrom
pV at 1 bar: 6.2e-05 eV
LIMITS OF THE CONCLUSION
Break-even formation enthalpy of HfSi2: -2.425 eV per formula unit
Si + O2 -> SiO2 enthalpy: -9.442 eV
```
